**Elastic repulsion of two oxygen atoms on W(110)**

Dear colleague,

Two oxygen atoms on a tungsten (110) terrace each push or pull on the metal around them, and each atom feels the strain made by the other. For this elastic part of their interaction I use a model: the metal is an isotropic elastic half-space with shear modulus $\mu$, Poisson ratio $\nu$ and Young modulus $E=2\mu(1+\nu)$, and each atom is an isotropic in-plane force dipole of strength $A_1$ or $A_2$. At separation $R$ the energy is

$$U(R)=\frac{(1-\nu)A_1A_2}{2\pi\mu R^3}=\frac{(1-\nu^2)A_1A_2}{\pi E R^3}.$$

Below I derive it first with plane waves, then in real space with a reciprocity theorem.

## Conventions and the energy rule

The solid fills $z\ge 0$ and its surface is $z=0$. Greek indices run over $x,y$; Latin indices run over $x,y,z$, except in the surface response $G_{ij}$, where they run over $x,y$. Repeated indices are summed. Hooke's law and equilibrium inside the solid read

$$\sigma_{ij}=2\mu\Big[\varepsilon_{ij}+\frac{\nu}{1-2\nu}\,\delta_{ij}\nabla\!\cdot\!\mathbf u\Big],\qquad (1-2\nu)\nabla^2\mathbf u+\nabla(\nabla\!\cdot\!\mathbf u)=0 .$$

The outward normal points along $-z$, so a force density $\mathbf f$ applied to the surface requires $\sigma_{iz}=-f_i$ at $z=0$.

An adsorbate exerts tangential forces $\mathbf F^{a}$ at points $\mathbf s^{a}$ around its site. Their sum is zero, and their first moment is $\sum_a F^a_\alpha s^a_\beta=A\,\delta_{\alpha\beta}$. In the point limit,

$$f_\alpha(\mathbf r)=-A\,\partial_\alpha\delta^2(\mathbf r).$$

With $A>0$ the atom pushes its surroundings outward; with $A<0$ it pulls them inward.

I hold the forces fixed while the solid relaxes. The energy to be minimised is the elastic energy, quadratic in $\mathbf u$, minus $\int\mathbf f\cdot\mathbf u\,d^2r$. At the minimum the elastic energy equals half of that work, so the total is $-\tfrac12\int\mathbf f\cdot\mathbf u\,d^2r$. For two adsorbates the cross terms are $-\tfrac12\int(\mathbf f_1\cdot\mathbf u_2+\mathbf f_2\cdot\mathbf u_1)\,d^2r$. By reciprocity the two are equal, hence

$$U=-\int\mathbf f_1\cdot\mathbf u_2\,d^2r=-A_1\,\partial_\alpha u_{2,\alpha}(\mathbf R).$$

The last step is an integration by parts. The energy is therefore fixed by the change of surface area that atom 2 produces at the site of atom 1.

## First derivation: plane waves

**The response to a longitudinal force.** Take a surface force along $x$ that varies as $e^{iqx}$, with $q>0$. I look for a displacement that decays into the solid:

$$u_x=(a+bz)\,e^{iqx-qz},\qquad u_z=i(c+dz)\,e^{iqx-qz}.$$

The divergence of the equilibrium equation shows that $\nabla\cdot\mathbf u$ is harmonic. Here

$$\nabla\!\cdot\!\mathbf u=i\,[\,q(a-c)+d+q(b-d)z\,]\,e^{iqx-qz},$$

and the term in $z$ is not harmonic, so $d=b$. Since $\nabla^2(z\,e^{iqx-qz})=-2q\,e^{iqx-qz}$, the $x$ component of equilibrium becomes

$$-2(1-2\nu)b-q(a-c)-b=0,\qquad\text{so}\qquad qc=qa+(3-4\nu)b .$$

The $z$ component gives the same condition. It follows that $\nabla\cdot\mathbf u=-2i(1-2\nu)b\,e^{iqx-qz}$.

The surface carries no normal load. From $\sigma_{zz}=0$ at $z=0$,

$$b-qc-2\nu b=0,\qquad\text{so}\qquad qc=(1-2\nu)b,\qquad qa=-2(1-\nu)b .$$

The shear stress at the surface has the amplitude

$$\sigma_{xz}=\mu(b-qa-qc)=2\mu b=-\frac{\mu q}{1-\nu}\,a .$$

The applied force is $f_x=-\sigma_{xz}$, which gives the longitudinal response

$$a=\frac{1-\nu}{\mu q}\,f_x .$$

**The response to a transverse force.** A force along $y$ with the same dependence $e^{iqx}$ produces $u_y=a\,e^{iqx-qz}$. This field has no divergence and is harmonic, so it is in equilibrium. Its shear stress at the surface is $\sigma_{yz}=-\mu q a$, and therefore $a=f_y/(\mu q)$.

**The surface response.** Isotropy lets me rotate the wavevector into any in-plane direction. Projecting the force on $\mathbf q$ and on the direction normal to it, I get

$$G_{ij}(\mathbf q)=\frac{1-\nu}{\mu q}\frac{q_iq_j}{q^2}+\frac{1}{\mu q}\Big(\delta_{ij}-\frac{q_iq_j}{q^2}\Big)=\frac{1}{\mu q}\Big(\delta_{ij}-\nu\frac{q_iq_j}{q^2}\Big).$$

**The energy.** With $f(\mathbf q)=\int f(\mathbf r)\,e^{-i\mathbf q\cdot\mathbf r}d^2r$, a dipole at the origin has $f_{2,j}(\mathbf q)=-iq_jA_2$, and a dipole at $\mathbf R$ has $f_{1,i}(\mathbf q)=-iq_iA_1e^{-i\mathbf q\cdot\mathbf R}$. The energy rule becomes

$$U=-A_1A_2\int\!\frac{d^2q}{(2\pi)^2}\,q_iG_{ij}q_j\,e^{i\mathbf q\cdot\mathbf R}
=-\frac{(1-\nu)A_1A_2}{\mu}\int\!\frac{d^2q}{(2\pi)^2}\,q\,e^{i\mathbf q\cdot\mathbf R}.$$

The transverse part of $G_{ij}$ has dropped out, because the force of an isotropic dipole is parallel to $\mathbf q$.

The last integral needs a meaning at large $q$. I give each dipole a finite width by replacing $\delta^2(\mathbf r)$ with the normalised profile

$$\frac{s}{2\pi(r^2+s^2)^{3/2}},\qquad s=\frac{\eta}{2},$$

whose transform is $e^{-\eta q/2}$. The pair then brings a factor $e^{-\eta q}$. The integral over the angle gives $2\pi J_0(qR)$, and what remains follows from a known integral differentiated twice with respect to $\eta$:

$$\int_0^\infty\! J_0(qR)\,e^{-\eta q}dq=\frac{1}{\sqrt{R^2+\eta^2}},\qquad
\int_0^\infty\! q^2J_0(qR)\,e^{-\eta q}dq=-\frac{R^2-2\eta^2}{(R^2+\eta^2)^{5/2}} .$$

For dipoles of this finite width,

$$U_\eta(R)=\frac{(1-\nu)A_1A_2}{2\pi\mu}\,\frac{R^2-2\eta^2}{(R^2+\eta^2)^{5/2}} .$$

Letting $\eta\to0$ at fixed $R$ gives the stated $U(R)$. Two minus signs have met: one from the energy rule, one from the transform of $q$.

## Second derivation: a real-space field and reciprocity

Here I construct the field of one dipole without plane waves and without $G_{ij}$. Its strength comes from a comparison with a uniformly stretched solid.

**The shape of the field.** Let $\chi$ be a harmonic function in $z>0$, and try

$$u_\alpha=\partial_\alpha(p\,\chi+z\,\partial_z\chi),\qquad u_z=k\,\partial_z\chi+z\,\partial_z^2\chi$$

with constants $p$ and $k$. Because $\chi$ is harmonic, $\nabla\cdot\mathbf u=(1+k-p)\,\partial_z^2\chi$ and $\nabla^2\mathbf u=2\nabla\partial_z^2\chi$. Equilibrium requires $2(1-2\nu)+1+k-p=0$, so $\nabla\cdot\mathbf u=-2(1-2\nu)\,\partial_z^2\chi$. At the surface,

$$\sigma_{zz}=2\mu(k+1-2\nu)\,\partial_z^2\chi,\qquad \sigma_{\alpha z}=\mu(p+1+k)\,\partial_\alpha\partial_z\chi .$$

The normal stress vanishes if $k=-(1-2\nu)$, and then $p=2(1-\nu)$ and $\sigma_{\alpha z}=2\mu\,\partial_\alpha\partial_z\chi$.

Now choose $\chi=-B/r$ with $r^2=x^2+y^2+z^2$. Then $\partial_z\chi=Bz/r^3$ is zero on the surface away from the origin, so the shear stress is zero there too. The field is

$$u_\alpha=B\,x_\alpha\Big[\frac{2(1-\nu)}{r^3}-\frac{3z^2}{r^5}\Big],\qquad
u_z=B\,z\Big[\frac{2\nu}{r^3}-\frac{3z^2}{r^5}\Big].$$

Its load sits at the origin. The displacement scales as $r^{-2}$, so the surface load scales as $r^{-3}$, and a load at one point of a plane with this scaling is a first derivative of $\delta^2$. The field is symmetric under rotation about $z$ and under reflection in any plane that contains this axis. These symmetries exclude a normal load and leave a tangential load $-A\,\partial_\alpha\delta^2$. The field thus belongs to an isotropic dipole, with $A$ proportional to $B$.

**The strength of the field.** Betti's reciprocity theorem says that, for two equilibrium states of one linear elastic body, the loads of the first do as much work on the displacements of the second as the reverse. The body is the half-ball $r\le r_0$, $z\ge0$. The first state is the dipole field. The second is a uniform in-plane stretch $e$ with a free surface:

$$\mathbf u'=e\Big(x,\;y,\;-\frac{2\nu}{1-\nu}z\Big),\qquad
\sigma'_{xx}=\sigma'_{yy}=\frac{2\mu(1+\nu)}{1-\nu}\,e,\qquad \sigma'_{iz}=0 .$$

The dipole does the work $\sum_a\mathbf F^a\cdot\mathbf u'(\mathbf s^a)=2Ae$ on the stretch. To stay with regular fields I let the dipole first fill a small disc and then shrink the disc. With the tractions $\mathbf t$ and $\mathbf t'$ on the curved face,

$$2Ae=\int_{r=r_0}(\mathbf t'\cdot\mathbf u-\mathbf t\cdot\mathbf u')\,dS .$$

Write $w=z/r$. Hooke's law applied to the dipole field gives, on the curved face,

$$t_\alpha=\frac{\mu B}{r^3}\,\frac{x_\alpha}{r}\,(-8+4\nu+24w^2),\qquad
t_z=\frac{\mu B}{r^3}\,w\,(-12+24w^2).$$

With $dS=2\pi r_0^2\,dw$ the radius cancels, and the two parts are

$$\int\mathbf t'\cdot\mathbf u\,dS=2\pi\mu Be\,\frac{2(1+\nu)}{1-\nu}\int_0^1(1-w^2)\big[2(1-\nu)-3w^2\big]dw
=2\pi\mu Be\Big[\frac{8(1+\nu)}{3}-\frac{4(1+\nu)}{5(1-\nu)}\Big],$$

$$\int\mathbf t\cdot\mathbf u'\,dS=2\pi\mu Be\int_0^1\Big[(1-w^2)(-8+4\nu+24w^2)-\frac{2\nu}{1-\nu}w^2(-12+24w^2)\Big]dw$$

$$=2\pi\mu Be\Big[-\frac{32}{15}+\frac{8\nu}{3}-\frac{8\nu}{5(1-\nu)}\Big].$$

In the difference the Poisson ratio cancels and the brackets leave the number 4. Hence $2Ae=8\pi\mu Be$, or

$$B=\frac{A}{4\pi\mu}.$$

**The energy.** On the surface, at distance $\rho$ from atom 2, the displacement is radial: $u_\rho=2(1-\nu)B_2/\rho^2$ with $B_2=A_2/(4\pi\mu)$. The relative change of surface area is

$$\partial_\alpha u_{2,\alpha}=\frac1\rho\frac{d}{d\rho}(\rho u_\rho)=-\frac{2(1-\nu)B_2}{\rho^3}=-\frac{(1-\nu)A_2}{2\pi\mu\rho^3}.$$

The energy rule multiplies this by $-A_1$ at $\rho=R$ and returns the stated $U(R)$.

This route also shows where the sign comes from. An atom with $A_2>0$ moves the surrounding surface outward, but the displacement falls off so fast that the surface there is compressed in area. A second atom with $A_1>0$ would gain energy from an expanded surface, and it finds a compressed one. If both dipoles pull inward, both signs flip and the energy stays positive. For a stable isotropic solid, $\mu>0$ and $-1<\nu<1/2$, so like dipoles repel and dipoles of opposite sign attract.

## Numbers for a model pair

For scale, take two equal dipoles with assumed parameters: $\mu$ = 150 GPa, $\nu$ = 0.3 and $A$ = 5 eV. They describe the model and are not measured values for oxygen on tungsten. The prefactor $UR^3$ is then 0.00297 eV nm³.

| $R$ (nm) | $U$ (meV) | relative area change at the second atom |
|---|---|---|
| 0.5 | 23.8 | −0.00476 |
| 1 | 2.97 | −5.95 × 10⁻⁴ |
| 2 | 0.372 | −7.44 × 10⁻⁵ |

Doubling the distance divides the energy by 8. At 300 K the energy equals $k_BT$ at a separation of 0.486 nm. If the dipoles have the finite width of the first derivation, with an assumed $\eta$ = 0.1 nm, the energy at 1 nm is 0.956 times the point-dipole value.

## What each route assumes

**Both routes** assume

- a flat, homogeneous, isotropic half-space in static, linear elasticity;
- tangential adsorbate forces with zero sum and an isotropic first moment;
- forces that do not change when the other atom strains the surface;
- the point-dipole limit, in which the extent of each force pattern goes to zero at fixed $R$.

They also share the energy rule, and $U$ is the elastic part of the interaction alone. For your surface, the isotropy of the metal and that of the dipole are two separate premises.

**The plane-wave route** uses translation symmetry along the surface, so that each wavevector responds by itself, and isotropy, so that one direction of $\mathbf q$ serves for all. It needs a rule for large $q$, which the finite profile supplies. In return it gives the energy at finite width $\eta$ for that profile.

**The real-space route** uses the rotation and reflection symmetry of a single dipole and the scaling of its field. It needs Betti's theorem, hence a linear solid with a stored elastic energy, and a uniform stretch that leaves the surface free of load. In return it gives the displacement at every depth, and with it the change of surface area that makes like dipoles repel.